# Why Oxygen on Aluminium Can Deposit One Atom and Eject Another: a program that tests the result

```python
"""Why O2 striking a surface can deposit one atom and eject the other.
Result under test: K_out + E_left = E_i + Q - D (plus vibrational energy).
D: O-O well depth; Q: single O-surface well depth; E_i: incident energy;
K_out: kinetic energy of ejected atom; E_left: energy left at the surface.
Ejection needs a nonnegative right side, but that alone does not ensure it.
Model: two O atoms over a flat surface, with competing bonds (surface LEPS).
zA, zB: heights above the adsorption minimum; x: lateral separation.
g: strength of the antibonding O-surface curve, which sets the entrance.
Units: eV, nm, fs, atomic mass units. Parameters are round, rough values.
"""
import numpy as np
from scipy import constants as const

D, R_EQ, B_MOL = 5.2, 0.12, 26.5
Q_AL, A_SURF = 7.5, 15.0
M_O, M_AL = 16.0, 27.0
E_SLOW, E_FAST = 0.1, 1.5
G_OPEN, G_BARRIER = 0.5, 1.4
PHONON, TEMPERATURE = 0.03, 300.0
ACC = const.e / const.atomic_mass * 1e-12       # eV/amu in nm^2/fs^2
HBAR = const.hbar / const.e * 1e15              # eV fs
HBAR2 = HBAR**2 * ACC                           # eV amu nm^2


def pair_terms(distance, depth, decay, anti):
    """Coulomb and exchange parts of a bond, with their derivatives."""
    u = np.exp(-decay * distance)
    bonding = depth * (u*u - 2*u)
    antibonding = 0.5 * anti * depth * (u*u + 2*u)
    d_bond = -decay * depth * (2*u*u - 2*u)
    d_anti = -decay * anti * depth * (u*u + u)
    return (0.5*(bonding + antibonding), 0.5*(bonding - antibonding),
            0.5*(d_bond + d_anti), 0.5*(d_bond - d_anti))


def potential(zA, zB, x, Q, g):
    """Energy and its derivatives with respect to zA, zB and x."""
    dz = zB - zA
    r = np.sqrt(dz*dz + x*x)
    cm, jm, dcm, djm = pair_terms(r - R_EQ, D, B_MOL, 1.0)
    ca, ja, dca, dja = pair_terms(zA, Q, A_SURF, g)
    cb, jb, dcb, djb = pair_terms(zB, Q, A_SURF, g)
    beta = ja + jb
    root = np.sqrt(jm*jm + beta*beta - jm*beta)
    w_mol = (2*jm - beta) / (2*root)
    w_surf = (2*beta - jm) / (2*root)
    dr = (dcm - w_mol*djm) / r
    return (cm + ca + cb - root, dca - w_surf*dja - dr*dz,
            dcb - w_surf*djb + dr*dz, dr*x)


def morse(y, depth, decay):
    return depth * ((1 - np.exp(-decay*y))**2 - 1)


def quantum(depth, decay, mass):
    """Harmonic vibrational quantum of a Morse well."""
    return decay * np.sqrt(2*depth*HBAR2/mass)


def zero_point(depth, decay, mass):
    hw = quantum(depth, decay, mass)
    return hw/2 - hw**2/(16*depth)


def grid_zero_point(depth, decay, mass):
    """Lowest Morse level above the well bottom, by diagonalization."""
    y = np.linspace(-1.0/decay, 2.0/decay, 151)
    h = y[1] - y[0]
    k = np.arange(y.size)
    diff = k[:, None] - k[None, :]
    safe = np.where(diff == 0, 1, diff)
    kin = np.where(diff == 0, np.pi**2/3, 2.0*(1 - 2*(diff % 2))/safe**2)
    ham = HBAR2/(2*mass*h*h)*kin + np.diag(morse(y, depth, decay))
    return np.linalg.eigvalsh(ham)[0] + depth


def spin_matrices(s):
    m = np.arange(s, -s - 1, -1)
    raising = np.zeros((m.size, m.size))
    for i in range(1, m.size):
        raising[i-1, i] = np.sqrt(s*(s+1) - m[i]*(m[i]+1))
    return [(raising + raising.T)/2, (raising - raising.T)/2j, np.diag(m)]


def total_spins(s1, s2):
    """Total spins contained in two coupled spins, by diagonalization."""
    a, b = spin_matrices(s1), spin_matrices(s2)
    ops = [np.kron(p, np.eye(len(q))) + np.kron(np.eye(len(p)), q)
           for p, q in zip(a, b)]
    values = np.linalg.eigvalsh(sum(o @ o for o in ops))
    return {int(round((np.sqrt(1 + 4*max(v, 0)) - 1)/2)) for v in values}


# Bond competition from four electron spins: surface1-A-B-surface2.
half = spin_matrices(0.5)


def site_spin(site, component):
    out = np.eye(1)
    for k in range(4):
        out = np.kron(out, half[component] if k == site else np.eye(2))
    return out


def exchange(i, j):
    dot = sum(site_spin(i, c) @ site_spin(j, c) for c in range(3))
    return 0.5*np.eye(16) + 2*dot


swap_sa, swap_ab, swap_bs = exchange(0, 1), exchange(1, 2), exchange(2, 3)
spin_error = 0.0
for zA, zB, x in [(0.0, 0.14, 0.0), (0.06, 0.12, 0.11), (0.1, 0.1, 0.15)]:
    r = np.hypot(zB - zA, x)
    mol = pair_terms(r - R_EQ, D, B_MOL, 1.0)
    sa = pair_terms(zA, Q_AL, A_SURF, G_OPEN)
    sb = pair_terms(zB, Q_AL, A_SURF, G_OPEN)
    ham = -(mol[1]*swap_ab + sa[1]*swap_sa + sb[1]*swap_bs)
    direct = mol[0] + sa[0] + sb[0] + np.linalg.eigvalsh(ham)[0]
    spin_error = max(spin_error, abs(
        direct - potential(zA, zB, x, Q_AL, G_OPEN)[0]))
assert spin_error < 1e-10

# Forces against central differences.
point = np.array([0.04, 0.13, 0.09])
gradient = potential(*point, Q_AL, G_OPEN)[1:]
for k in range(3):
    step = np.zeros(3)
    step[k] = 1e-6
    slope = (potential(*(point + step), Q_AL, G_OPEN)[0]
             - potential(*(point - step), Q_AL, G_OPEN)[0]) / 2e-6
    assert abs(slope - gradient[k]) < 1e-5

# Energy ledger from limiting geometries of the full potential.
v_molecule = potential(3.0, 3.0 + R_EQ, 0.0, Q_AL, G_OPEN)[0]
v_one = potential(0.0, 3.0, 3.0, Q_AL, G_OPEN)[0]
v_two = potential(0.0, 0.0, 3.0, Q_AL, G_OPEN)[0]
assert abs((v_molecule - v_one) - (Q_AL - D)) < 1e-8
assert abs((v_molecule - v_two) - (2*Q_AL - D)) < 1e-8

# Far-out interaction law, on both sides of its sign change.
for g in (G_OPEN, G_BARRIER):
    zA, zB = 0.8, 0.8 + R_EQ
    actual = potential(zA, zB, 0.0, Q_AL, g)[0] + D
    law = Q_AL*(0.75*g - 0.5)*(np.exp(-A_SURF*zA) + np.exp(-A_SURF*zB))
    assert abs(actual/law - 1) < 1e-3

# Zero-point energies and the quantum ledger.
zp_mol = zero_point(D, B_MOL, M_O/2)
zp_ads = zero_point(Q_AL, A_SURF, M_O)
assert abs(zp_mol - grid_zero_point(D, B_MOL, M_O/2)) < 1e-5
assert abs(zp_ads - grid_zero_point(Q_AL, A_SURF, M_O)) < 1e-5
D0, Q0 = D - zp_mol, Q_AL - zp_ads

# Spin: the metal is taken to keep spin zero.
spin_reactant = total_spins(0, 1)
spin_eject = total_spins(0, 1.0)
spin_both = total_spins(0, 0)
assert spin_reactant & spin_eject and not (spin_reactant & spin_both)


def entrance_barrier(g, end_on):
    """Highest point of the reactant valley, relative to free O2."""
    height = np.linspace(0.02, 0.6, 300)[:, None]
    r = np.linspace(0.09, 0.16, 200)[None, :]
    if end_on:
        energy = potential(height, height + r, 0.0, Q_AL, g)[0]
    else:
        energy = potential(height, height, r, Q_AL, g)[0]
    return energy.min(axis=1).max() + D


barrier_end = entrance_barrier(G_BARRIER, True)
barrier_side = entrance_barrier(G_BARRIER, False)
open_end = entrance_barrier(G_OPEN, True)
open_side = entrance_barrier(G_OPEN, False)
assert min(barrier_end, barrier_side) > E_SLOW + zp_mol

# All trajectories run together; B is the initially higher atom.
cases = [("strong bond", Q_AL, G_OPEN, E_SLOW, 0),
         ("damped surface", Q_AL, G_OPEN, E_SLOW, 1),
         ("medium bond", 6.0, G_OPEN, E_SLOW, 0),
         ("weak bond, slow", 4.8, G_OPEN, E_SLOW, 0),
         ("weak bond, fast", 4.8, G_OPEN, E_FAST, 0),
         ("barrier, slow", Q_AL, G_BARRIER, E_SLOW, 0),
         ("barrier, fast", Q_AL, G_BARRIER, E_FAST, 0)]
N = 240
Q, g, E_inc, soft = [np.repeat([c[k] for c in cases], N).astype(float)
                     for k in range(1, 5)]
index = np.arange(N)
cos_t = np.tile((index + 0.5)/N, len(cases))
sin_t = np.sqrt(1 - cos_t**2)
phase = np.tile(2*np.pi*((index*0.6180339887) % 1), len(cases))
amp = np.sqrt(zp_mol/D)
r_in = R_EQ - np.log(1 + amp)/B_MOL
r_out = R_EQ - np.log(1 - amp)/B_MOL
r = 0.5*(r_in + r_out) + 0.5*(r_out - r_in)*np.cos(phase)
kin_vib = np.maximum(zp_mol - D - morse(r - R_EQ, D, B_MOL), 0)
v_rel = np.sign(np.sin(phase))*np.sqrt(2*kin_vib*ACC/(M_O/2))
v_com = -np.sqrt(E_inc*ACC/M_O)
START, DT, STEPS = 0.5, 0.2, 9000
zA = np.full(r.size, START)
zB, x = zA + r*cos_t, r*sin_t
vA, vB, vx = v_com - v_rel*cos_t/2, v_com + v_rel*cos_t/2, v_rel*sin_t
s, vs = np.zeros(r.size), np.zeros(r.size)
w_s = PHONON/HBAR
damping = 0.5*w_s
_, fA, fB, fx = potential(zA, zB, x, Q, g)
for _ in range(STEPS):
    vA -= 0.5*DT*ACC*fA/M_O
    vB -= 0.5*DT*ACC*fB/M_O
    vx -= 0.5*DT*ACC*fx/(M_O/2)
    vs += 0.5*DT*soft*(ACC*(fA + fB)/M_AL - w_s**2*s - damping*vs)
    zA += DT*vA
    zB += DT*vB
    x += DT*vx
    s += DT*vs
    _, fA, fB, fx = potential(zA - s, zB - s, x, Q, g)
    vA -= 0.5*DT*ACC*fA/M_O
    vB -= 0.5*DT*ACC*fB/M_O
    vx -= 0.5*DT*ACC*fx/(M_O/2)
    vs += 0.5*DT*soft*(ACC*(fA + fB)/M_AL - w_s**2*s - damping*vs)

hA, hB = zA - s, zB - s
separation = np.hypot(zB - zA, x)
apart = separation > 0.5
eA = M_O*vA**2/(2*ACC) + morse(hA, Q, A_SURF)
eB = M_O*vB**2/(2*ACC) + morse(hB, Q, A_SURF)
lateral = M_O*(vx/2)**2/(2*ACC)                 # for each atom
freeA = (eA > 0) & ((soft == 0) | (hA > 0.4))
freeB = (eB > 0) & ((soft == 0) | (hB > 0.4))
ejected = apart & (freeA ^ freeB)
both = apart & ~freeA & ~freeB
returned = ~apart & (np.minimum(hA, hB) > 0.3)
other = ~(ejected | both | returned)
K_out = np.where(freeB, eB, eA) + lateral
E_left = np.where(freeB, eA, eB) + lateral + Q
available = E_inc + zp_mol + Q - D
rigid = ejected & (soft == 0)
block = {c[0]: slice(k*N, (k+1)*N) for k, c in enumerate(cases)}
assert ejected[block["strong bond"]].sum() > 0
balance_error = np.abs(K_out + E_left - available)[rigid].max()
assert balance_error < 0.02
assert np.all(K_out[ejected] <= available[ejected] + 0.02)
assert ejected[block["weak bond, slow"]].sum() == 0
slow = block["barrier, slow"]
assert (ejected | both)[slow].sum() == 0
assert ejected[block["barrier, fast"]].sum() > 0

# Bond competition at contact, and neglected scales.
contact = potential(0.0, R_EQ, 0.0, Q_AL, G_OPEN)[0]
additive = -Q_AL - D + morse(R_EQ, Q_AL, A_SURF)
assert contact > additive
main = block["strong bond"]
ej, cm = ejected[main], cos_t[main]
wave = 2*np.pi*np.sqrt(HBAR2/(2*M_O*1.0))
thermal = const.k*TEMPERATURE/const.e

print(f"Well depths D, Q: {D:.2f}, {Q_AL:.2f} eV")
print(f"O-O length: {R_EQ:.3f} nm; decay constants O-O, O-surface: "
      f"{B_MOL:.1f}, {A_SURF:.1f} /nm")
print(f"Vibrational quanta O2, O-surface: "
      f"{quantum(D, B_MOL, M_O/2):.4f}, "
      f"{quantum(Q_AL, A_SURF, M_O):.4f} eV")
print(f"Zero-point energies O2, O-surface: {zp_mol:.4f}, {zp_ads:.4f} eV")
print(f"D0, Q0: {D0:.3f}, {Q0:.3f} eV")
print(f"Release on ejection, wells only: {v_molecule-v_one:.3f} eV")
print(f"Release on ejection, with zero point: {Q0-D0:.3f} eV")
print(f"Upper limit of K_out at E_i={E_SLOW:.1f} eV: "
      f"{E_SLOW+Q0-D0:.3f} eV")
print(f"Release if both atoms stay: {v_molecule-v_two:.3f} eV")
print(f"Total spins: reactant {spin_reactant}, eject {spin_eject}, "
      f"both stay {spin_both}")
print(f"End-on contact energy: full {contact:.3f}, "
      f"additive bonds {additive:.3f} eV")
print(f"Contact energy above one adsorbed + one free atom: "
      f"{contact-v_one:.3f} eV")
print(f"Lone-atom surface attraction at outer-atom height: "
      f"{-morse(R_EQ, Q_AL, A_SURF):.3f} eV")
print(f"Entrance maximum g={G_OPEN}: end-on {open_end:.4f}, "
      f"side-on {open_side:.4f} eV")
print(f"Entrance maximum g={G_BARRIER}: end-on {barrier_end:.3f}, "
      f"side-on {barrier_side:.3f} eV")
print(f"Trajectories per case: {N}; duration {DT*STEPS/1000:.2f} ps")
print("Case: Q eV, g, E_i eV, available eV | eject, both, return, other %")
for name, q_case, g_case, e_case, _ in cases:
    b = block[name]
    p = [100*v[b].mean() for v in (ejected, both, returned, other)]
    print(f"{name}: {q_case:.1f}, {g_case:.1f}, {e_case:.1f}, "
          f"{available[b][0]:.3f} | "
          + ", ".join(f"{v:.1f}" for v in p))
print(f"Strong bond, ejected at cos(theta)>0.5: "
      f"{100*ej[cm > 0.5].mean():.1f} %")
print(f"Strong bond, ejected at cos(theta)<0.5: "
      f"{100*ej[cm < 0.5].mean():.1f} %")
print(f"Ejected atom was initially the outer one: "
      f"{100*freeB[main][ej].mean():.1f} %")
print(f"Mean K_out, E_left: {K_out[main][ej].mean():.3f}, "
      f"{E_left[main][ej].mean():.3f} eV")
print(f"Range of K_out: {K_out[main][ej].min():.3f} to "
      f"{K_out[main][ej].max():.3f} eV")
damped = block["damped surface"]
if ejected[damped].any():
    print(f"Mean K_out with damped surface: "
          f"{K_out[damped][ejected[damped]].mean():.3f} eV")
print(f"Damped surface: mass {M_AL:.0f} u, quantum {PHONON:.3f} eV, "
      f"damping {damping*1000:.2f} /ps")
print(f"Largest trajectory energy-balance error: {balance_error:.5f} eV")
print(f"Thermal energy at {TEMPERATURE:.0f} K: {thermal:.4f} eV")
print(f"O-atom wavelength at 1 eV: {wave:.5f} nm; "
      f"surface-bond range: {1/A_SURF:.4f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
Well depths D, Q: 5.20, 7.50 eV
O-O length: 0.120 nm; decay constants O-O, O-surface: 26.5, 15.0 /nm
Vibrational quanta O2, O-surface: 0.1954, 0.0939 eV
Zero-point energies O2, O-surface: 0.0972, 0.0469 eV
D0, Q0: 5.103, 7.453 eV
Release on ejection, wells only: 2.300 eV
Release on ejection, with zero point: 2.350 eV
Upper limit of K_out at E_i=0.1 eV: 2.450 eV
Release if both atoms stay: 9.800 eV
Total spins: reactant {1}, eject {1}, both stay {0}
End-on contact energy: full -7.828, additive bonds -14.975 eV
Contact energy above one adsorbed + one free atom: -0.328 eV
Lone-atom surface attraction at outer-atom height: 2.275 eV
Entrance maximum g=0.5: end-on -0.0001, side-on -0.0002 eV
Entrance maximum g=1.4: end-on 0.588, side-on 0.497 eV
Trajectories per case: 240; duration 1.80 ps
Case: Q eV, g, E_i eV, available eV | eject, both, return, other %
strong bond: 7.5, 0.5, 0.1, 2.497 | 19.2, 80.8, 0.0, 0.0
damped surface: 7.5, 0.5, 0.1, 2.497 | 0.0, 100.0, 0.0, 0.0
medium bond: 6.0, 0.5, 0.1, 0.997 | 7.9, 92.1, 0.0, 0.0
weak bond, slow: 4.8, 0.5, 0.1, -0.203 | 0.0, 97.9, 2.1, 0.0
weak bond, fast: 4.8, 0.5, 1.5, 1.197 | 0.0, 99.2, 0.8, 0.0
barrier, slow: 7.5, 1.4, 0.1, 2.497 | 0.0, 0.0, 100.0, 0.0
barrier, fast: 7.5, 1.4, 1.5, 3.897 | 0.4, 99.6, 0.0, 0.0
Strong bond, ejected at cos(theta)>0.5: 38.3 %
Strong bond, ejected at cos(theta)<0.5: 0.0 %
Ejected atom was initially the outer one: 100.0 %
Mean K_out, E_left: 1.397, 1.099 eV
Range of K_out: 1.010 to 1.771 eV
Damped surface: mass 27 u, quantum 0.030 eV, damping 22.79 /ps
Largest trajectory energy-balance error: 0.00272 eV
Thermal energy at 300 K: 0.0259 eV
O-atom wavelength at 1 eV: 0.00718 nm; surface-bond range: 0.0667 nm
ALL CHECKS PASSED
```
